# Charge noise of a floating gate in a plasma: variance kTe/C, part 2

An isolated metal gate faces a steady plasma and collects ions and electrons one at a time, at random. The problem is how widely its voltage fluctuates, and how fast it relaxes.

The potential $V=V_f+u$ is measured from the sheath edge, and $V_f$ is the floating potential, where the mean currents balance. $C$ is the total capacitance from the gate to its electrically quiet surroundings, $e>0$ the elementary charge, $k$ Boltzmann's constant, $T_e$ the electron temperature, and $m_e$ and $M_i$ the electron and ion masses. The excess charge number $m=Cu/e$ has values spaced by one, not necessarily integers. Its variance is $w$.

Currents are positive magnitudes. Singly charged ions bring a current $I=ea$ (the ion current is written $I_i$ where it depends on $V$), arriving at rate $a$. The electron current is $I_e(V)=I_s\exp(eV/kT_e)$, with $I_s$ constant. It saturates for $V>0$. The electron rate is thus $b(m)=a\,e^{\varepsilon m}$, and the master equation is

$$\frac{dP(m)}{dt}=aP(m-1)+b(m+1)P(m+1)-[a+b(m)]P(m).$$

**A4.** The plasma is steady. No charge leaks through the oxide, and no electrons are emitted by the gate.

**A5.** The charging parameter $\varepsilon=e^2/(C\,kT_e)$ is much smaller than one.

**Lemma 2.** For ions entering the sheath at the Bohm speed $c_s=\sqrt{kT_e/M_i}$,

$$V_f=-\frac{kT_e}{2e}\ln\frac{M_i}{2\pi m_e}.$$

For argon the barrier is $4.68\,kT_e$.

**Theorem.** With $I_e$ linearized about $V_f$, $w=1/\varepsilon$ in the steady state, and

$$\tau=\frac{C\,kT_e}{eI},\qquad \langle u^2\rangle=\frac{kT_e}{C}.$$

Here $\tau=1/(a\varepsilon)$ is the relaxation time of the mean. From a sharp start at the floating charge, the variance grows as $(kT_e/C)\,(1-e^{-2t/\tau})$. The restoring conductance is $G=eI/kT_e$.

**Remark 4.** If $I$ alone is tripled, the new floating potential satisfies $I_s e^{eV_f'/kT_e}=3I$, so it lies higher by $(kT_e/e)\ln3$, which is 3.296 V at $T_e=3$ eV.

**Proposition 1.** With the full exponential rate extended to all $m$, the stationary distribution is

$$P(m)\propto\exp\left[-\frac{\varepsilon}{2}m(m+1)\right]\propto\exp\left[-\frac\varepsilon2\left(m+\frac12\right)^2\right].$$

**Remark 5 (where the law fails).** For $\varepsilon\gg1$ one charge changes the electron rate by a large factor. If $m$ takes integer values, then $m(m+1)=0$ for both $m=0$ and $m=-1$, while the next states are weaker by $e^{-\varepsilon}$. Two equally likely values one unit apart have variance $\tfrac14$, whatever the temperature. At $\varepsilon=10$ the master equation with the exponential rate extended to all $m$ gives 0.2501, while $1/\varepsilon$ is 0.1000. For argon the state $m=1$ then lies above the barrier of $4.68\,kT_e$, where the current saturates. That state is then weaker by only $e^{-4.68}$, and the variance is 0.26. For electrons at 3 eV, $\varepsilon=1$ corresponds to a capacitance of 0.053 aF, that of an isolated sphere of radius 0.5 nm, so this regime marks the limit of the model rather than a real gate.

**Proposition 2 (relaxation).** With the full exponential rate, the average of $e^{-\varepsilon m}$ approaches its stationary value at the rate $a(1-e^{-\varepsilon})$.

*Proof.* Let $f(m)=e^{-\varepsilon m}$. An ion event changes $f$ by $(e^{-\varepsilon}-1)f$, and an electron event by $(e^{\varepsilon}-1)f$. Multiplying by the rates and using $e^{\varepsilon m}f=1$,

$$\frac{d\langle f\rangle}{dt}=-a(1-e^{-\varepsilon})\langle f\rangle+a(e^{\varepsilon}-1).$$

The coefficient of $\langle f\rangle$ is the relaxation rate. $\square$

For small $\varepsilon$ this rate is $a\varepsilon(1-\varepsilon/2)$, which tends to $1/\tau$.

### Other charges and other current laws

**Proposition 3.** Let ion events carry a random charge $qe$, and let both mean currents depend on $V$. Define, at the floating point,

$$F=\frac{\langle q^2\rangle}{\langle q\rangle},\qquad g=\frac{kT_e}{e}\frac{d\ln I_e}{dV},\qquad s=-\frac{kT_e}{e}\frac{d\ln I_i}{dV}.$$

If the distribution of $q$ does not depend on $V$ and $g+s>0$, the linearized stationary variance is

$$\langle u^2\rangle=\frac{kT_e}{C}\,\frac{1+F}{2(g+s)} .$$

*Proof.* Let ion events occur at rate $\lambda$ and electrons arrive at rate $b_0$ at the floating point. Zero mean current requires $\lambda\langle q\rangle=b_0$. An event that changes $m$ by $q$ adds $q^2$ to the noise, so the noise term is $\lambda\langle q^2\rangle+b_0=b_0(1+F)$. One extra charge shifts $eV/kT_e$ by $\varepsilon$. It raises the electron rate by $b_0\varepsilon g$ and lowers the ion charging rate by $b_0\varepsilon s$. Hence $\dot w=b_0(1+F)-2b_0\varepsilon(g+s)w$, which vanishes at $w=(1+F)/[2\varepsilon(g+s)]$. Multiplication by $(e/C)^2$ gives the result. $\square$

The theorem is the case $F=g=1$, $s=0$.

**Remark 6 (which electron temperature).** The quantity that matters is the slope of the electron current at $V_f$, which is carried by electrons energetic enough to cross the barrier. Suppose that at $V_f$ a group of temperature $T_e$ carries 70 % of the current and a group of temperature $2T_e$ carries 30 %. Then $g=0.7+0.3/2=0.85$, and the variance is $1/0.85=1.176$ times $kT_e/C$. The master equation with both exponentials gives 1.1765. A temperature measured on the slow bulk electrons would miss this.

**Remark 7 (electron emission).** If an arriving ion releases one electron with probability $y$, and the sheath carries it away, the event has $q=2$ instead of $q=1$. Then $\langle q\rangle=1+y$ and $\langle q^2\rangle=(1-y)+4y=1+3y$, so

$$\frac{1+F}{2}=\frac12\,\frac{(1+y)+(1+3y)}{1+y}=\frac{1+2y}{1+y}.$$

### A square gate on 5 nm of oxide

Take a flat square gate of side 100 nm on 5 nm of SiO2 of relative permittivity 3.9. Below it lies a large wafer, treated as a conductor. The plasma is argon with $T_e=3$ eV and an ion current density of 1 mA/cm². The wafer floats too, at the same $V_f$, and its large capacitance keeps it quiet. The mean oxide voltage is then nearly zero, and the fluctuation stands alone.

For argon ions of 39.95 atomic mass units, Lemma 2 gives $V_f=-14.04$ V. The Bohm speed is $2.69\times10^5$ cm/s. Dividing the ion current density by $e$ and this speed gives a sheath-edge density of $2.3\times10^{10}$ cm⁻³. The Debye length there is 85 µm, so the gate is tiny on the scale of the sheath.

With the parallel-plate formula, $\epsilon_0$ being the vacuum permittivity,

$$C=\frac{3.9\,\epsilon_0\,(100\ \text{nm})^2}{5\ \text{nm}}=69.06\ \text{aF},\qquad \frac eC=2.320\ \text{mV}.$$

The charging parameter is $\varepsilon=2.320\ \text{mV}/3\ \text{V}=7.73\times10^{-4}$, so A5 holds. The variance and the rms voltage are

$$\frac{kT_e}{C}=3\ \text{V}\times2.320\ \text{mV}=6960\ \text{mV}^2,\qquad u_{\rm rms}=83.4\ \text{mV}.$$

This is a fluctuation of 36 elementary charges. Across 5 nm it makes an rms field of 0.167 MV/cm. A numerical solution of the master equation gives the same 83.42 mV, with a mean charge offset of $-0.5000$. If the wafer temperature of 350 K set the noise, the rms voltage would be 8.36 mV, ten times less.

The gate area is $10^{-10}$ cm², so the ion current is 100 fA, or $6.24\times10^5$ ions per second. The relaxation time is

$$\tau=\frac{69.06\ \text{aF}\times3\ \text{V}}{100\ \text{fA}}=2.07\ \text{ms}.$$

The slowest decay time found by diagonalizing the master equation is 2.0727 ms, against 2.0719 ms from the linear formula. It agrees with the inverse of the rate in Proposition 2. After $\tau/2$ from a sharp start, the computed variance is 0.6321 of $kT_e/C$, which agrees with $1-e^{-1}$.

### What the example leaves out

**Fringing field.** The gate's field spreads beyond its edge. Consider a charge sheet on the oxide surface that varies along the surface with wavenumber $K$ and amplitude $\sigma_K$. The potential falls as $e^{-Kz}$ above and as a hyperbolic sine to zero at the wafer, a depth $d$ below. The jump of the displacement field equals the charge, so the surface potential is

$$\phi_K=\frac{\sigma_K}{\epsilon_0K(1+3.9\coth Kd)} .$$

Solving numerically for the charge that holds a thin square plate at uniform potential gives 78 aF with uniform panels. Panels refined towards the plate edges raise this by about 1 %, to 79 aF. The variance falls by 12 to 13 %. Gate thickness and neighbouring conductors are not included.

**Silicon under the oxide.** A real silicon wafer is not a perfect conductor. Its surface layer acts as a capacitance in series with the oxide. Near flat bands this layer is about one Debye length of the silicon thick. For a doping of $10^{17}$ cm⁻³ at 350 K that length is 14 nm, and with a relative permittivity of 11.7 the layer has about 74 aF, close to the value of the oxide. The total capacitance is then roughly halved. The variance of the gate voltage doubles, but part of the voltage lies across the silicon, and the rms oxide field falls by a factor of about $\sqrt2$. The flat-band value is only a guide here. The rms band bending, about 60 mV, is twice $kT/e$ at 350 K, and only some 14 dopants lie in the layer under the gate. The full one-dimensional charge law of the silicon gives a variance factor of 2.1 and the same fall of the rms field. Lighter doping makes the effect stronger in this one-dimensional picture. The numbers of this example therefore apply to a metallic or very heavily doped substrate.

**Ion focusing.** A gate more positive than the wafer deflects some ions away. A sphere of radius $r$ in a central field sets the scale. An ion of energy $E$ that grazes the sphere at potential $u$ has kinetic energy $E-eu$ there. Conservation of angular momentum gives $\beta^2E=r^2(E-eu)$ for its impact parameter $\beta$. The collected current is proportional to $\beta^2=r^2(1-eu/E)$, so $s=kT_e/E$. The ions enter the sheath with $kT_e/2$ and gain 14.04 eV, so $E=15.54$ eV and $s=3/15.54=0.193$. The variance changes by the factor $1/1.193$, a fall of 16 %. A flat gate flush with the wafer is not a sphere, and for ions arriving along the normal the sphere overstates the effect. A surface potential of wavenumber $K$ falls as $e^{-Kz}$ above the wafer. To first order it displaces an ion sideways by the integral of $z$ times the sideways force, divided by $2E$. The divergence of this displacement is $(eu/2E)\,K^2\int_0^\infty z\,e^{-Kz}dz=eu/2E$, which is the fractional loss of ion current. Hence $s=kT_e/2E$, half the value for the sphere, and the variance falls by about 9 %.

**Electron emission.** For a rough yield $y=0.1$, Remark 7 gives $1.2/1.1$, a rise of 9 %.

**Missing electron orbits.** When the gate is more positive than the wafer, it attracts electrons locally, and the exponential law then assumes orbits that do not come from the plasma. For an attracting sphere the area factor is $1+eu/E$. Averaging over a Maxwellian flux, with weight $\eta e^{-\eta}$ in $\eta=E/kT_e$, gives

$$\int_0^\infty\eta e^{-\eta}\left(1+\frac{x}{\eta}\right)d\eta=1+x,\qquad x=\frac{eu}{kT_e}.$$

This has the same slope at $x=0$ as $e^x$ but less curvature. Using it for $x>0$ in the master equation raises the variance by 1.1 %. It too is a scale, not a result for a flush gate.

Fringing, emission and the sphere estimate of ion focusing together bring the rms voltage from 83 mV to between 74 and 75 mV, the lower value belonging to the refined panels. With the ion slope of a flush gate the figure is 78 mV. Both figures are for a conducting wafer.

**Tunnelling.** Let $\kappa=\sqrt{2m^*\Phi}/\hbar$ be the decay constant in a rectangular barrier, with rough values $\Phi=3.1$ eV and $m^*=0.42\,m_e$. For metal-like electrodes at low voltage, each transverse mode of wavenumber $K$ and each spin conducts $e^2/h$ times a transmission, taken as $\exp(-2d\sqrt{\kappa^2+K^2})$. The conductance per area is

$$\frac{G_t}{A}=\frac{e^2}{h}\int_0^\infty\frac{K\,dK}{\pi}\,e^{-2d\sqrt{\kappa^2+K^2}}=\frac{e^2}{\pi h}\,e^{-2\kappa d}\left(\frac{\kappa}{2d}+\frac1{4d^2}\right).$$

The integral was done with $z=\sqrt{\kappa^2+K^2}$, for which $K\,dK=z\,dz$. At 5 nm this conductance is about $10^{-13}$ of the plasma conductance $G$. In this estimate the two are equal at an oxide thickness of about 2.5 nm. Both figures depend on the rough mass: for $m^*$ from 0.3 to $0.5\,m_e$ the ratio at 5 nm runs from about $10^{-9}$ to $10^{-15}$, and the thickness from 2.9 to 2.3 nm. Near and below that thickness A4 fails, and the theorem does not describe the gate. The estimate is for a low oxide voltage. At several volts the field tilts the barrier and makes it thinner for the electrons, so A4 can fail in thicker oxide too.

### What this means for oxide damage

The example takes a bare gate. A conductor joined to the gate adds capacitance. If the total capacitance is 100 times larger at the same electron temperature, the rms voltage is ten times smaller, about 8 mV.

Against a rough breakdown field of 10 MV/cm, the computed rms field is smaller by a factor of 60. For the Gaussian of Proposition 1, an excursion of 60 standard deviations is negligible. In this model, charge noise alone does not break the oxide.

A patterned wafer can break the assumption that the two mean potentials are equal. Tall insulating features can block electrons, which arrive from many directions, more than ions, which arrive nearly along the normal. Suppose that this cuts $I_s$ at the gate by a factor of three, while $I$, $T_e$ and the wafer potential stay the same. If the exponential law still held at the new potential, the balance condition would be that of Remark 4, and the gate would settle 3.3 V above the wafer. The current of attracted electrons may rise more slowly than this law, as estimated above, and the gate would then settle higher. With the sphere's factor $1+x$, a constant ion current and no leakage, balance would require $x=2$, or 6 V. Across 5 nm that is 12 MV/cm, above the rough breakdown field, so leakage or breakdown would set in before this voltage was reached. The figure of 3.3 V is therefore a scale and not a prediction. Without leakage it would give a mean oxide field of $3.3\ \text{V}/5\ \text{nm}=6.6$ MV/cm, about 40 times the rms noise field. The fluctuation about the new mean would still have the variance $kT_e/C$ if the remaining electrons kept their exponential law and the ion current did not depend on the gate voltage. In such a case the mean voltage, not the noise, is the threat to the oxide.

Most of the computed values are collected in the numerical output.

## Computed results

```
Electron temperature: 3.0 eV
Ion current density: 1.0 mA/cm2
Gate side: 100 nm; oxide: 5 nm
Oxide relative permittivity: 3.9
Wafer temperature: 350 K
Bohm speed: 2.692e+05 cm/s
Sheath-edge density: 2.32e+10 cm^-3
Debye length at sheath edge: 85 um
Floating potential from sheath edge: -14.04 V
Parallel-plate capacitance C: 69.06 aF
Ion current to gate: 100.0 fA
Ion arrival rate: 6.242e+05 1/s
Voltage step e/C: 2.320 mV
epsilon = e^2/(C k Te): 7.733e-04
Variance k Te/C: 6960 mV^2
RMS voltage, formula: 83.42 mV
RMS voltage, master equation: 83.42 mV
RMS charge number: 35.96
Mean charge-number offset: -0.5000
RMS oxide field: 0.167 MV/cm
Relaxation time, linear: 2.0719 ms
Relaxation time, master equation: 2.0727 ms
Plasma resistance k Te/(e I): 3.00e+13 ohm
RMS voltage if set by wafer temperature: 8.36 mV
Variance ratio at tripled ion current: 1.000000
Floating-potential shift at tripled ion current: 3.296 V
Variance/(k Te/C) at t = tau/2, master equation: 0.6321
Variance/(k Te/C) at t = tau/2, formula: 0.6321
Number variance at epsilon = 10: 0.2501
Linear law there, 1/epsilon: 0.1000
Capacitance where epsilon = 1: 0.0534 aF
Two-group electrons, variance/(k Te/C): 1.1765
Capacitance with fringing: 78.3 aF
Fringing, variance change: -11.8 %
Ion energy at the gate: 15.54 eV
Ion-current slope s: 0.193
Ion focusing, variance change: -16.2 %
Electron yield per ion (rough): 0.1
Electron emission, variance change: 9.1 %
Missing orbits, variance change: 1.11 %
RMS voltage with fringing, focusing, emission: 74.9 mV
Tunnel barrier (rough): 3.1 eV; mass ratio (rough): 0.42
Tunnel/plasma conductance at 5 nm: 9.0e-14
Oxide thickness for equal conductances: 2.49 nm
Breakdown field (rough): 10 MV/cm
Breakdown field / RMS field: 60
```
